# Nonparabolic confinement energy of a hard-wall InAs quantum dot

## Problem

An InAs quantum dot holds one electron behind a hard wall. Calculated with a parabolic conduction band, its lowest electron level lies $E_0=0.30$ eV above the conduction-band edge. The gap is $E_g=0.42$ eV, and a better description of the band is

$$
E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2k^2}{2m^*},
$$

where $E$ is measured from the conduction-band edge and $m^*$ is the effective mass at that edge. The dot and $m^*$ are the same in both descriptions. Where does the level lie with the better band, and how far can the result be carried over to a real dot?

## A tempting solution

The wall fixes the wave number, so the right-hand side of the dispersion is the parabolic energy $E_0$. Then

$$
E=E_0-\frac{E^2}{E_g}.
$$

The last term looks like a correction. Replacing $E$ by $E_0$ in it gives

$$
E\approx E_0-\frac{E_0^2}{E_g}=E_0\left(1-\frac{E_0}{E_g}\right)
=0.30\,(1-0.714)\ \text{eV}=0.086\ \text{eV}.
$$

On this reckoning, nonparabolicity removes more than two thirds of the confinement energy.

## Where it fails

The first equation of that solution is right, though its premise about the wave number still needs a proof. The fault lies in the replacement. It assumes that $E$ is close to $E_0$, and then produces an $E$ that is far from $E_0$. Putting 0.086 eV back into the dispersion exposes the inconsistency:

$$
0.086\left(1+\frac{0.086}{0.42}\right)\text{eV}\approx0.10\ \text{eV},
$$

whereas the result should be 0.30 eV.

Further terms of the same expansion do not cure this. With $x=E_0/E_g$, the positive root of the quadratic is $E=\tfrac12E_g(\sqrt{1+4x}-1)$. The binomial series of the square root is

$$
\sqrt{1+4x}=1+2x-2x^2+4x^3-\dots,
$$

so that

$$
E=E_g\left(x-x^2+2x^3-\dots\right)=E_0\left(1-x+2x^2-\dots\right).
$$

The series converges for $|4x|<1$. Here $4x=2.857$, well outside that range. Keeping the next term gives $0.30\,(1-0.714+1.020)=0.39$ eV, which is above the parabolic value. The expansion is useful for $E_0\ll E_g$, but this dot needs the quadratic itself.

A different slip is to insert 0.30 eV for $E$ on the left of the dispersion. That treats the parabolic energy as the true level, when it is the value of the right-hand side.

## Right solution

### Why the wall fixes the same wave number

In the parabolic problem the envelope $c(\mathbf r)$ obeys

$$
-\frac{\hbar^2}{2m^*}\nabla^2c=E_0c,\qquad c=0\ \text{on the wall}.
$$

Let $K^2$ be the lowest eigenvalue of $-\nabla^2$ with this wall condition. Then $E_0=\hbar^2K^2/2m^*$.

The better dispersion follows from a two-band model. A conduction envelope $c$ is coupled to a valence envelope $\mathbf v$, a vector, with strength $P$. With the phases of the envelopes chosen to make the equations real,

$$
Ec=-P\,\nabla\!\cdot\mathbf v,\qquad (E+E_g)\mathbf v=P\,\nabla c .
$$

The second equation contains $E+E_g$ because the valence edge lies at $-E_g$. The opposite signs in front of $P$ make the problem Hermitian: integrating $\mathbf v\cdot\nabla c$ by parts gives $-c\,\nabla\!\cdot\mathbf v$ and a surface term, which vanishes when $c=0$ on the wall.

This is the meaning of "hard wall" here: the conduction envelope vanishes at the surface and the valence envelope is left free. Both cannot be required to vanish for this level. The second equation makes $\mathbf v$ proportional to $\nabla c$, and the lowest $c$ reaches the wall with a nonzero slope. The condition describes a barrier whose conduction edge is raised without bound while its valence edge stays fixed. If the valence edge recedes as well, $c$ need not vanish at the surface, and the level is different.

For the electron level $E+E_g>0$, so we may divide by it:

$$
\mathbf v=\frac{P}{E+E_g}\nabla c .
$$

Inserting this in the first equation, with $P$ and $E_g$ uniform inside the dot, gives

$$
Ec=-\frac{P^2}{E+E_g}\nabla^2c
\quad\Longrightarrow\quad
-\nabla^2c=\frac{E(E+E_g)}{P^2}\,c .
$$

This is the same eigenvalue problem as before, with the same condition on $c$. Its lowest eigenvalue is therefore the same $K^2$, and

$$
E(E+E_g)=P^2K^2 .
$$

The coupling is fixed by the band-edge mass. For small $k$ the bulk relation $E(E+E_g)=P^2k^2$ becomes $E\approx P^2k^2/E_g$, which must equal $\hbar^2k^2/2m^*$. Hence

$$
P^2=E_g\frac{\hbar^2}{2m^*}.
$$

Dividing $E(E+E_g)=P^2K^2$ by $E_g$ now gives

$$
E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2K^2}{2m^*}=E_0 .
$$

The shape of the dot entered through $K^2$ alone, so dots of different shape but equal $E_0$ have the same $E$ in this model.

### The level

Multiplying by $E_g$ and collecting terms,

$$
E^2+E_gE-E_gE_0=0,
$$

$$
E=\frac{-E_g\pm\sqrt{E_g^2+4E_gE_0}}{2}.
$$

The upper sign gives the electron level:

$$
E=\frac{E_g}{2}\left(\sqrt{1+\frac{4E_0}{E_g}}-1\right)
=0.21\,(1.9640-1)\ \text{eV}=0.202\ \text{eV}.
$$

The level is lowered by 0.098 eV, to 67% of the parabolic value. Substitution confirms it: $0.2024\,(1+0.2024/0.42)=0.300$ eV.

The two roots add up to $-E_g$, so the other one is $-0.42-0.202=-0.622$ eV. It lies below the valence edge at $-0.42$ eV and is a valence-like state with the same $K$.

### What lowers the level

The result can be written as

$$
E=\frac{P^2K^2}{E_g+E},\qquad\text{compared with}\qquad E_0=\frac{P^2K^2}{E_g}.
$$

In this model the confinement energy comes from repulsion between the conduction and valence states. The parabolic formula uses the separation at the band edge, $E_g$. The actual level is farther from the valence edge, by $E$, and is repelled less.

Equivalently, the electron has an energy-dependent mass

$$
m(E)=m^*\left(1+\frac{E}{E_g}\right),\qquad E=\frac{\hbar^2K^2}{2m(E)}.
$$

At 0.202 eV the mass is 1.48 times its band-edge value.

The state also acquires valence character. Integrating $|\mathbf v|^2$ over the dot, and using $\int|\nabla c|^2=K^2\int c^2$, which holds because $c$ vanishes on the wall,

$$
\frac{\int|\mathbf v|^2}{\int c^2}=\frac{P^2K^2}{(E+E_g)^2}=\frac{E}{E+E_g}.
$$

The valence share of the total is therefore

$$
\frac{E/(E+E_g)}{1+E/(E+E_g)}=\frac{E}{2E+E_g}=\frac{0.2024}{0.8249}=0.245 .
$$

A quarter of the state is valence-like, another sign that the dot is far from the parabolic regime.

### The opposite limit, and sensitivity to size

For $E_0\gg E_g$ the square root is dominated by $4E_0/E_g$, and the leading term is

$$
E\approx\sqrt{E_0E_g}=PK .
$$

The energy then grows linearly with $K$. For dots of one shape, $K$ is inversely proportional to the linear size, so $E$ varies as the inverse size instead of its inverse square. This is a limit of the two-band equations; at such energies a real crystal has further bands that they omit.

For the present dot, differentiating $E+E^2/E_g=E_0$ gives

$$
\frac{dE}{dE_0}=\frac{1}{1+2E/E_g}=\frac{1}{1.964}=0.51 .
$$

A 5% change in all dimensions changes $E_0$ by about 10%, or 0.03 eV, but $E$ by only about 0.015 eV. For hard-wall dots close to this one, with fixed composition and shape, nonparabolicity thus roughly halves the absolute energy spread caused by a small spread in size; the relative spread falls only from about 10% to about 7.5%. With the finite barrier considered below, the parabolic and nonparabolic spreads differ by only about 5%.

## A dot with these numbers

The energy $E$ followed from $E_0$ and $E_g$ alone. A mass is needed to find the size of the dot. With the rough InAs value $m^*=0.024\,m_e$, where $m_e$ is the free-electron mass, $\hbar^2/2m^*=1.5875$ eV nm², and

$$
K=\sqrt{\frac{0.30}{1.5875}}\ \text{nm}^{-1}=0.435\ \text{nm}^{-1}.
$$

For a sphere of radius $R$, the lowest envelope is $c\propto\sin(Kr)/r$. It is finite at the centre and first vanishes at the wall when $KR=\pi$, so $R=7.23$ nm.

A flat cuboid is closer to the shape of an epitaxial dot. With a square base of side 20 nm and height $h$,

$$
K^2=2\left(\frac{\pi}{20\ \text{nm}}\right)^2+\left(\frac{\pi}{h}\right)^2,
$$

which gives $h=8.41$ nm for the same $E_0$.

Solving the coupled equations for $c$ and $\mathbf v$ numerically, without eliminating $\mathbf v$, gives 0.2024 eV for both the sphere and the cuboid. This tests both the formula and its independence of shape for these two dots.

## How far the result carries over

### A finite barrier

Replacing the hard wall by a finite barrier shifts the level strongly. Suppose that the sphere of radius 7.23 nm is surrounded by a GaAs-like barrier, with a conduction edge 0.90 eV higher and a gap of 1.52 eV, both rough values. This offset belongs to unstrained InAs; compression raises the InAs conduction edge and makes the barrier of a buried dot lower. Its valence edge is then at $0.90-1.52=-0.62$ eV. Let $V(\mathbf r)$ and $E_v(\mathbf r)$ be the local conduction and valence edges, and keep $P$ the same in both materials. Eliminating $\mathbf v$ as before gives

$$
-\nabla\!\cdot\left[\frac{\hbar^2}{2m(\mathbf r,E)}\nabla c\right]+Vc=Ec,\qquad
m(\mathbf r,E)=m^*\frac{E-E_v(\mathbf r)}{E_g},
$$

where $m^*$ and $E_g$ belong to InAs. The nonparabolic level is 0.154 eV. The parabolic calculation, with each material's mass fixed at its own conduction edge, gives 0.156 eV. The large lowering found for the hard wall has almost disappeared.

The reason is a competition between the two materials. For given masses, the lowest level is the minimum over normalized $c$ of

$$
\int\left[\frac{\hbar^2}{2m(\mathbf r)}|\nabla c|^2+Vc^2\right]d^3r .
$$

A heavier mass anywhere lowers this minimum, and a lighter mass raises it. At 0.154 eV, the mass inside the dot is $0.024\,(1+0.154/0.42)=0.033\,m_e$, above the band-edge value of $0.024\,m_e$. This lowers the level. In the barrier, the parabolic calculation uses $0.024\times1.52/0.42=0.087\,m_e$. The level lies far below the barrier's conduction edge, however, and the mass there is $0.024\,(0.154+0.62)/0.42=0.044\,m_e$. This raises the level. Making only the inner mass energy-dependent gives 0.136 eV, and making only the barrier mass energy-dependent gives 0.184 eV. For these parameters the two effects nearly cancel. The balance depends on size: with the same barrier the nonparabolic level is 0.03 eV below the parabolic one at a radius of 3 nm and about 0.001 eV above it at 10 nm.

The cancellation depends on the parabolic reference. The barrier mass of $0.087\,m_e$ follows from using one $P$ throughout and is heavier than the rough value of $0.07\,m_e$ for GaAs. With a fixed barrier mass of $0.07\,m_e$ the parabolic level rises to 0.165 eV. If the barrier coupling in the nonparabolic calculation is adjusted to the same edge mass, that level rises to 0.159 eV, and the difference is 0.006 eV: larger than before, but still small. The lowering by one third is therefore a result for the hard wall and should not be applied as a correction factor to a finite-barrier calculation.

### Gap, other bands and a second electron

The following changes are made one at a time, except where stated, in the hard-wall dot with $K$ fixed.

- **Temperature.** With $P$ fixed and a rough room-temperature gap of 0.35 eV, the level is at 0.221 eV. A smaller gap brings the valence band closer and strengthens the repulsion. Fixed $P$ implies an edge mass of $0.020\,m_e$, lighter than the rough room-temperature value of $0.023\,m_e$. With that value the level is at 0.199 eV, and with $m^*$ kept at $0.024\,m_e$ it is at 0.193 eV, so even the sign of the shift depends on how the mass follows the gap.
- **Strain.** With $P$ fixed and an assumed gap of 0.60 eV in a compressed dot, the level is at 0.165 eV above the shifted conduction edge. This covers the change of gap, but not the other effects of strain. The assumed value is modest: for InAs matched in plane to GaAs, the hydrostatic part of the strain alone gives a gap of roughly 0.8 eV, which puts the level near 0.14 eV. Any gap above 0.66 eV lowers the level more than the finite barrier does.
- **Other bands.** A split-off valence band 0.39 eV below the valence edge, with the coupling readjusted to keep $m^*$ fixed, moves the level to 0.208 eV. Its larger separation from the conduction band changes by a smaller fraction as $E$ rises, so its repulsion weakens less. Keeping the split-off band and adding the free-electron kinetic energy of the conduction envelope, again at fixed $m^*$, gives 0.210 eV.
- **A second electron.** Its repulsion from the first is about 0.024 eV. This is a first-order estimate for the sphere, using the conduction envelope, a relative permittivity of 15 and no image charges. Including the valence part of the charge, which lies nearer the wall, lowers it to about 0.021 eV.

### Beside a real dot

InAs dots grown on GaAs are typically flat islands, with bases of roughly 20 nm and heights of a few nanometres. The cuboid has a typical base but is rather tall. The gap of 0.42 eV suits unstrained InAs at low temperature, whereas a buried dot is compressed and has a wider gap. Such buried dots break both the hard-wall and the unstrained assumptions. For the model's numbers, the finite barrier moves the level from 0.202 to 0.154 eV, and a gap of 0.60 eV alone moves it to 0.165 eV, measured from the shifted conduction edge, with a wider gap lowering it further. These shifts were calculated separately and should not simply be added. The value of 0.20 eV thus answers the hard-wall problem; a prediction for a buried dot needs its actual shape, composition, strain and barrier.

The numerical output below lists the main values used here.

## Numbers as computed

```
INPUTS
gap Eg: 0.42 eV
parabolic confinement energy E0: 0.30 eV
band-edge mass (rough): 0.024 m_e
DOT AND LEVEL
hbar^2/(2 m_e): 0.03810 eV nm^2
hbar^2/(2 m*): 1.5875 eV nm^2
wave number K: 0.4347 1/nm
sphere radius: 7.23 nm
coupling P: 0.8165 eV nm
4 E0/Eg: 2.8571
sqrt(1 + 4 E0/Eg): 1.9640
nonparabolic level E: 0.2024 eV
lowering E0 - E: 0.0976 eV
ratio E/E0: 0.6748
other root: -0.6224 eV
mass at the level: 0.0356 m_e
valence weight: 0.2454
first-correction estimate: 0.0857 eV
DIAGONALIZATION
sphere, parabolic: 0.30000 eV
sphere, two-band: 0.20243 eV
sphere, valence weight: 0.2454
cuboid base side: 20.0 nm
cuboid height: 8.41 nm
cuboid, two-band: 0.20243 eV
NEGLECTED EFFECTS (rough inputs)
barrier height: 0.90 eV
barrier gap: 1.52 eV
finite barrier, parabolic level: 0.1557 eV
finite barrier, nonparabolic level: 0.1542 eV
spin-orbit splitting: 0.39 eV
level with split-off band: 0.2084 eV
level with split-off band and free term: 0.2101 eV
room-temperature gap: 0.35 eV
level at room-temperature gap: 0.2208 eV
assumed strained gap: 0.60 eV
level at strained gap: 0.1648 eV
relative permittivity: 15.0
two-electron repulsion: 0.0237 eV
```
